**Binomial occupancy from Gillespie events with arrival, desorption and cracking**

For N independent sites with arrival rate a, desorption rate d and cracking rate c, the steady occupancy is binomial with theta = a/(a + d + c) and variance N theta (1 - theta). The program asserts this law with a count master equation and with a site-resolved master equation for 12 sites. It also asserts the transient law, the autocovariance, the shift 1/2 - theta caused by event averaging, and the standard error of the variance. A site-resolved Gillespie run with 100 sites gives a variance of 24.35 ± 0.20, against a predicted 24.35 and a rejected Poisson value of 41.9. Further assertions cover unequal sites, a shared pressure error that is constant over the relaxation time, blocking residue and the direction in which neighbour interactions change the variance. For the illustrative inputs used, a fixed set of site binding energies with a 0.05 eV spread lowers the variance over time by 20% relative to equal sites at the same mean coverage. The output also sizes beam heating, source pulsing and carbon growth.

## Program and output

```python
"""Steady occupancy of N independent adsorption sites on an EUV optic.

Result under test: if an empty site fills at rate arrive and a full site
empties at rate loss = desorb + crack, the steady number of full sites is
binomial with theta = arrive/(arrive + loss) and variance N theta (1-theta).
relax = arrive + loss is the relaxation rate; v = theta (1-theta).
The sites are simulated by Gillespie events and the formulas are also tested
with master equations. Rates are in 1/s, or in atomic units where a name ends in _au.
"""
import math
import random
import numpy as np
from scipy import constants as sc
from scipy.integrate import quad
from scipy.linalg import expm
from scipy.sparse import csr_matrix
from scipy.stats import binom, norm


def show(label, value, unit="", digits=5):
    print(f"{label}: {value:.{digits}g} {unit}".rstrip())


# Illustrative inputs for an accelerated contamination test. The binding energy
# and prefactor are chosen together to set the desorption rate; a site-bound
# ten-carbon alkane can have a prefactor that is orders of magnitude larger.
N = 100
temperature = 300.0                    # K
pressure_torr = 2e-7
molar_mass = 10 * 12.011 + 22 * 1.008  # g/mol, ten-carbon alkane
site_area_nm2 = 0.5
binding_ev = 0.82
prefactor = 1e13                       # 1/s
wavelength_nm = 13.5
intensity_mw_mm2 = 1.0
cross_section_nm2 = 1e-3

kt_joule = sc.k * temperature
kt_ev = kt_joule / sc.e
mass = molar_mass * 1e-3 / sc.N_A
pressure = pressure_torr * sc.torr
intensity = intensity_mw_mm2 * 1e3     # W/m2
photon_joule = sc.h * sc.c / (wavelength_nm * 1e-9)
photon_flux_nm2 = intensity / photon_joule * 1e-18
gas_flux_nm2 = pressure / math.sqrt(2 * math.pi * mass * kt_joule) * 1e-18
arrive = gas_flux_nm2 * site_area_nm2
desorb = prefactor * math.exp(-binding_ev / kt_ev)
crack = cross_section_nm2 * photon_flux_nm2
loss = desorb + crack
relax = arrive + loss
theta = arrive / relax
v = theta * (1 - theta)
variance = N * v

# Rates in atomic units; arrival from a direct Maxwell velocity average
bohr = sc.physical_constants["atomic unit of length"][0]
hartree = sc.physical_constants["Hartree energy"][0]
time_au = sc.physical_constants["atomic unit of time"][0]
kt_au = kt_joule / hartree
mass_au = mass / sc.m_e
density_au = pressure / (hartree / bohr**3) / kt_au
speed_au = math.sqrt(kt_au / mass_au)
mean_positive = quad(lambda x: x * math.exp(-x * x / 2)
                     / math.sqrt(2 * math.pi), 0, 12)[0]
area_au = site_area_nm2 * 1e-18 / bohr**2
arrive_au = density_au * speed_au * mean_positive * area_au
assert abs(arrive_au / time_au / arrive - 1) < 1e-7
omega_au = 2 * math.pi / sc.alpha / (wavelength_nm * 1e-9 / bohr)
intensity_au = intensity / (hartree / time_au / bohr**2)
crack_au = cross_section_nm2 * 1e-18 / bohr**2 * intensity_au / omega_au
assert abs(crack_au / time_au / crack - 1) < 1e-7


def count_generator(size):
    """Matrix G of dp/dt = G p for the number of occupied sites."""
    matrix = np.zeros((size + 1, size + 1))
    for n in range(size + 1):
        if n < size:
            matrix[n + 1, n] = arrive * (size - n)
        if n > 0:
            matrix[n - 1, n] = loss * n
        matrix[n, n] = -arrive * (size - n) - loss * n
    return matrix


def stationary(matrix):
    system = matrix.copy()
    system[-1] = 1.0
    right = np.zeros(len(matrix))
    right[-1] = 1.0
    return np.linalg.solve(system, right)


# Transient law, autocovariance, precision and event weighting
small = 12
counts = np.arange(small + 1)
generator = count_generator(small)
steady = stationary(generator)
assert np.allclose(steady, binom.pmf(counts, small, theta), atol=1e-11)
lag = 1.7
propagator = expm(generator * lag)
theta_lag = theta * (1 - math.exp(-relax * lag))
assert np.allclose(propagator[:, 0],
                   binom.pmf(counts, small, theta_lag), atol=1e-10)
mean_small = counts @ steady
covariance = counts @ propagator @ (counts * steady) - mean_small**2
assert abs(covariance - small * v * math.exp(-relax * lag)) < 1e-9

deviation = (counts - mean_small)**2
deviation = deviation - deviation @ steady
response = np.linalg.lstsq(generator.T, -deviation, rcond=None)[0]
integrated = 2 * np.sum(steady * deviation * response)


def precision_integral(size):
    """Run length times squared standard error of the variance."""
    return 2 / relax * ((1 - 2 * theta)**2 * size * v
                        + size * (size - 1) * v**2)


assert abs(integrated / precision_integral(small) - 1) < 1e-7
for size in (1, 5, 12):
    g = count_generator(size)
    jumps = g / (-np.diag(g))
    np.fill_diagonal(jumps, 0.0)
    visited = stationary(jumps - np.eye(size + 1))
    shift = np.arange(size + 1) @ visited - size * theta
    assert abs(shift - (0.5 - theta)) < 1e-9

# Site-resolved Gillespie simulation; first count entries of order are full
random.seed(20817)
order = list(range(N))
born = [0.0] * N


def run_block(count, clock, duration):
    weight = [0.0] * (N + 1)
    residence = 0.0
    desorbed = cracked = 0
    end = clock + duration
    while True:
        rate_in = arrive * (N - count)
        total = rate_in + loss * count
        wait = -math.log(1.0 - random.random()) / total
        if clock + wait > end:
            weight[count] += end - clock
            return count, end, weight, residence, desorbed, cracked
        weight[count] += wait
        clock += wait
        pick = random.random() * total
        if pick < rate_in:
            slot = count + int(random.random() * (N - count))
            site = order[slot]
            order[slot], order[count] = order[count], site
            born[site] = clock
            count += 1
        else:
            slot = int(random.random() * count)
            count -= 1
            site = order[slot]
            order[slot], order[count] = order[count], site
            residence += clock - born[site]
            if pick < rate_in + desorb * count + desorb:
                desorbed += 1
            else:
                cracked += 1


blocks = 60
block_time = 500 / relax
count, clock = run_block(0, 0.0, 30 / relax)[:2]
weights = []
residence_sum = 0.0
desorbed_sum = cracked_sum = 0
for _ in range(blocks):
    count, clock, weight, stay, left, broken = run_block(
        count, clock, block_time)
    weights.append(weight)
    residence_sum += stay
    desorbed_sum += left
    cracked_sum += broken
weights = np.array(weights) / block_time
histogram = weights.mean(axis=0)
levels = np.arange(N + 1)
sim_mean = levels @ histogram
block_variances = weights @ (levels - sim_mean)**2
sim_variance = block_variances.mean()
run_time = blocks * block_time
mean_error = math.sqrt(2 * variance / (relax * run_time))
variance_error = math.sqrt(precision_integral(N) / run_time)
block_error = block_variances.std(ddof=1) / math.sqrt(blocks)
losses = desorbed_sum + cracked_sum
sim_residence = residence_sum / losses
sim_share = cracked_sum / losses
share = crack / loss
distance = 0.5 * np.abs(histogram - binom.pmf(levels, N, theta)).sum()
# Four standard errors allow for sampling noise in a finite run
assert abs(sim_mean - N * theta) < 4 * mean_error
assert abs(sim_variance - variance) < 4 * variance_error
assert abs(sim_variance - N * theta) > 10 * variance_error
assert 0.6 < block_error / variance_error < 1.5
assert abs(sim_residence * loss - 1) < 4 / math.sqrt(losses)
assert abs(sim_share - share) < 4 * math.sqrt(share * (1 - share) / losses)
assert distance < 0.03
theta_no_crack = arrive / (arrive + desorb)
assert abs(sim_mean - N * theta_no_crack) > 10 * mean_error


def interacting_patch(nx, ny, attraction_ev):
    """Periodic patch; neighbours change only the desorption barrier."""
    sites = nx * ny
    states = np.arange(2**sites)
    bits = np.arange(sites)
    full = (states[:, None] >> bits) & 1
    x, y = bits % nx, bits // nx
    neighbours = sum(full[:, (x + dx) % nx + nx * ((y + dy) % ny)]
                     for dx, dy in ((1, 0), (-1, 0), (0, 1), (0, -1)))
    rates = np.where(full == 1, crack + desorb
                     * np.exp(-attraction_ev * neighbours / kt_ev), arrive)
    targets = states[:, None] ^ (1 << bits)
    sources = np.repeat(states, sites)
    gain = csr_matrix((rates.ravel(), (targets.ravel(), sources)),
                      shape=(len(states), len(states)))
    outflow = rates.sum(axis=1)
    step = 1 / (1.05 * outflow.max())
    p = np.full(len(states), 1 / len(states))
    for _ in range(20000):
        flow = gain @ p - outflow * p
        p += step * flow
        if np.abs(flow).sum() < 1e-11:
            break
    else:
        raise RuntimeError("patch master equation did not converge")
    p /= p.sum()
    pmf = np.bincount(full.sum(axis=1), weights=p, minlength=sites + 1)
    n = np.arange(sites + 1)
    mean = n @ pmf
    coverage = mean / sites
    ratio = ((n - mean)**2 @ pmf) / (sites * coverage * (1 - coverage))
    return coverage, ratio, pmf


free_pmf = interacting_patch(3, 4, 0.0)[2]
assert np.allclose(free_pmf, binom.pmf(np.arange(13), 12, theta), atol=1e-9)
pair_ev = 0.02
cover_12, ratio_12, _ = interacting_patch(3, 4, pair_ev)
cover_16, ratio_16, _ = interacting_patch(4, 4, pair_ev)
cover_rep, ratio_rep, _ = interacting_patch(3, 4, -pair_ev)
assert ratio_12 > 1 and ratio_16 > 1 and ratio_rep < 1

# Fixed spread of binding energies, by exact convolution over the sites
spread_ev = 0.05
energies = binding_ev + spread_ev * norm.ppf((np.arange(N) + 0.5) / N)
site_theta = arrive / (arrive + crack + prefactor * np.exp(-energies / kt_ev))
mixed = np.array([1.0])
for probability in site_theta:
    mixed = np.convolve(mixed, [1 - probability, probability])
spread_mean = levels @ mixed
spread_variance = (levels - spread_mean)**2 @ mixed
mean_theta = site_theta.mean()
spread_binomial = N * mean_theta * (1 - mean_theta)
assert abs(spread_variance - spread_binomial
           + np.sum((site_theta - mean_theta)**2)) < 1e-8

# Slow pressure error shared by all sites
pressure_error = 0.01
crossover = round(1 / (v * pressure_error**2))
many = np.arange(crossover + 1)
shared = np.zeros(crossover + 1)
for sign in (-1, 1):
    changed = arrive * (1 + sign * pressure_error)
    shared += 0.5 * binom.pmf(many, crossover, changed / (changed + loss))
shared_mean = many @ shared
shared_variance = (many - shared_mean)**2 @ shared
shared_ratio = shared_variance / (crossover * v)
assert abs(shared_ratio - 2) < 5e-3
patch_side = math.sqrt(crossover * site_area_nm2)

# Residue that blocks its site for a mean time block_s
block_s = 5.0
three_state = np.array([[-arrive, desorb, 1 / block_s],
                        [arrive, -loss, 0.0],
                        [0.0, crack, -1 / block_s]])
theta_blocked = stationary(three_state)[1]
assert abs(theta_blocked
           - arrive / (arrive + loss + arrive * crack * block_s)) < 1e-12

# Heating: uniform beam, silicon wafer and its contact to the holder
absorbed = 0.35
wafer_mm, conductivity, contact = 0.7, 150.0, 300.0
warming = absorbed * intensity * (wafer_mm * 1e-3 / conductivity + 1 / contact)
warm_kt = sc.k * (temperature + warming) / sc.e
theta_warm = arrive / (arrive + crack
                       + prefactor * math.exp(-binding_ev / warm_kt))

# Source pulses with the same mean intensity
pulse_hz = 5e4
pulse_crack = -math.expm1(-crack / pulse_hz)
refill = -math.expm1(-(arrive + desorb) / pulse_hz)
theta_pulse = theta_no_crack * refill / (refill + pulse_crack * (1 - refill))
assert abs(theta_pulse / theta - 1) < 1e-4

# Carbon growth if all ten carbon atoms remain
carbon_density = 2.0 / 12.011 * sc.N_A * 1e-21  # atoms/nm3 at 2 g/cm3
growth = 10 * crack * theta / site_area_nm2 / carbon_density
layer_nm = 0.3
layer_time = layer_nm / growth

show("Sites simulated", N)
show("Temperature", temperature, "K")
show("Vapour pressure", pressure_torr, "Torr")
show("Molar mass", molar_mass, "g/mol")
show("Site area", site_area_nm2, "nm2")
show("Binding energy", binding_ev, "eV")
show("Desorption prefactor", prefactor, "1/s")
show("Wavelength", wavelength_nm, "nm")
show("Mean intensity", intensity_mw_mm2, "mW/mm2")
show("Cracking cross-section", cross_section_nm2, "nm2")
show("Thermal energy", kt_ev, "eV")
show("Photon energy", photon_joule / sc.e, "eV")
show("Gas flux", gas_flux_nm2, "1/(nm2 s)")
show("Photon flux", photon_flux_nm2, "1/(nm2 s)")
show("Arrival / desorption / cracking rates", arrive, f"/ {desorb:.5g} / {crack:.5g} 1/s")
show("Relaxation time", 1 / relax, "s")
show("Occupancy theta; without cracking", theta, f"; {theta_no_crack:.5g}")
show("Predicted mean", N * theta, "molecules")
show("Simulated mean", sim_mean, f"+/- {mean_error:.2g} molecules")
show("Predicted variance", variance, "molecules^2")
show("Simulated variance", sim_variance, f"+/- {variance_error:.2g} molecules^2")
show("Variance error from blocks", block_error, "molecules^2", 3)
show("Poisson variance, rejected", N * theta, "molecules^2")
show("Predicted standard deviation", math.sqrt(variance), "molecules")
show("Simulation length", run_time, "s")
show("Loss events simulated", losses, "", 8)
show("Residence time, predicted; simulated", 1 / loss, f"; {sim_residence:.5g} s")
show("Cracking share, predicted; simulated", share, f"; {sim_share:.5g}")
show("Total variation distance from binomial", distance, "", 3)
show("Mean shift from event weighting", 0.5 - theta, "molecules")
show("Assumed pair interaction magnitude", pair_ev, "eV")
show("Attraction, 12 sites: coverage; variance/binomial", cover_12, f"; {ratio_12:.4g}", 4)
show("Attraction, 16 sites: coverage; variance/binomial", cover_16, f"; {ratio_16:.4g}", 4)
show("Repulsion, 12 sites: coverage; variance/binomial", cover_rep, f"; {ratio_rep:.4g}", 4)
show("Assumed binding-energy spread", spread_ev, "eV")
show("Spread sites: mean occupancy", mean_theta)
show("Spread sites: variance; equal-site value", spread_variance, f"; {spread_binomial:.5g} molecules^2")
show("Assumed slow pressure error", 100 * pressure_error, "%")
show("Sites where pressure noise equals binomial", crossover, "", 6)
show("Side of that square patch", patch_side, "nm", 4)
show("Total/binomial variance at that size", shared_ratio)
show("Assumed residue blocking time", block_s, "s")
show("Occupancy with residue blocking", theta_blocked)
show("Absorbed fraction", absorbed)
print(f"Wafer: {wafer_mm:g} mm, {conductivity:g} W/(m K); contact: {contact:g} W/(m2 K)")
show("Beam warming; occupancy when warm", warming, f"K; {theta_warm:.5g}", 3)
show("Source pulse rate", pulse_hz, "Hz")
show("Cracking probability per pulse", pulse_crack, "", 3)
show("Relative occupancy change before a pulse", theta_pulse / theta - 1, "", 3)
show("Carbon atom density used", carbon_density, "1/nm3", 4)
show("Carbon growth, all carbon retained", growth * 60, "nm/min", 3)
show(f"Time to grow {layer_nm:g} nm carbon", layer_time, "s", 3)
print("all tests passed")
```

Output:

```
Sites simulated: 100
Temperature: 300 K
Vapour pressure: 2e-07 Torr
Molar mass: 142.29 g/mol
Site area: 0.5 nm2
Binding energy: 0.82 eV
Desorption prefactor: 1e+13 1/s
Wavelength: 13.5 nm
Mean intensity: 1 mW/mm2
Cracking cross-section: 0.001 nm2
Thermal energy: 0.025852 eV
Photon energy: 91.84 eV
Gas flux: 0.34004 1/(nm2 s)
Photon flux: 67.961 1/(nm2 s)
Arrival / desorption / cracking rates: 0.17002 / 0.16773 / 0.067961 1/s
Relaxation time: 2.4648 s
Occupancy theta; without cracking: 0.41907 ; 0.5034
Predicted mean: 41.907 molecules
Simulated mean: 41.896 +/- 0.04 molecules
Predicted variance: 24.345 molecules^2
Simulated variance: 24.354 +/- 0.2 molecules^2
Variance error from blocks: 0.207 molecules^2
Poisson variance, rejected: 41.907 molecules^2
Predicted standard deviation: 4.9341 molecules
Simulation length: 73944 s
Loss events simulated: 729213
Residence time, predicted; simulated: 4.2429 ; 4.2483 s
Cracking share, predicted; simulated: 0.28835 ; 0.28829
Total variation distance from binomial: 0.00292
Mean shift from event weighting: 0.080928 molecules
Assumed pair interaction magnitude: 0.02 eV
Attraction, 12 sites: coverage; variance/binomial: 0.6359 ; 1.266
Attraction, 16 sites: coverage; variance/binomial: 0.6364 ; 1.264
Repulsion, 12 sites: coverage; variance/binomial: 0.2781 ; 0.6433
Assumed binding-energy spread: 0.05 eV
Spread sites: mean occupancy: 0.3957
Spread sites: variance; equal-site value: 19.11 ; 23.912 molecules^2
Assumed slow pressure error: 1 %
Sites where pressure noise equals binomial: 41076
Side of that square patch: 143.3 nm
Total/binomial variance at that size: 2
Assumed residue blocking time: 5 s
Occupancy with residue blocking: 0.36683
Absorbed fraction: 0.35
Wafer: 0.7 mm, 150 W/(m K); contact: 300 W/(m2 K)
Beam warming; occupancy when warm: 1.17 K; 0.39755
Source pulse rate: 50000 Hz
Cracking probability per pulse: 1.36e-06
Relative occupancy change before a pulse: 6.8e-07
Carbon atom density used: 100.3 1/nm3
Carbon growth, all carbon retained: 0.341 nm/min
Time to grow 0.3 nm carbon: 52.8 s
all tests passed
```
